# Why a small periodic cell can falsely bind an anion's electron: a numerical check

```python
"""Spurious binding of an extra electron by a small periodic cell.

Estimate under test, for a localised extra electron in a cubic cell of side L,
with its cloud held in the isolated shape (relaxation of the cloud adds a
further L^-3 term to the level, but not to the energy):
    level(L)  = level_iso  - alpha/L     + 4 pi <r^2> / (3 L^3)
    energy(L) = energy_iso - alpha/(2 L) + 2 pi <r^2> / (3 L^3)
alpha : constant of a point charge with its images and uniform background
<r^2> : mean square radius of the isolated extra-electron cloud
Model : one electron in a neutral short-range well -depth*exp(-r^2/range^2),
        plus the Hartree potential of its own cloud (mean field).
Energy zero: neutral core plus an electron at rest at infinity.
Hartree atomic units. Periodic Hartree potentials have zero cell average.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.fft import dctn, idctn
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
WELL_RANGE = 2.0
TARGET_LEVEL = 0.07
WALL = 12.0
CORE_RADIUS = 10.0


def lattice_potential(point, eta):
    """Unit charges on a cubic lattice of side 1 with background.

    At the origin the charge's own 1/r is left out.
    """
    span = np.arange(-6, 7)
    vectors = np.array(np.meshgrid(span, span, span)).reshape(3, -1).T
    point = np.asarray(point, dtype=float)
    distance = np.linalg.norm(vectors - point, axis=1)
    away = distance > 1e-12
    total = np.sum(erfc(eta * distance[away]) / distance[away])
    if not np.all(away):
        total -= 2 * eta / np.sqrt(np.pi)
    waves = 2 * np.pi * vectors[np.any(vectors != 0, axis=1)]
    g2 = np.sum(waves**2, axis=1)
    total += np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))
                    * np.cos(waves @ point))
    return total - np.pi / eta**2


def isolated(depth, occupation=1.0, wall=WALL, step=0.025):
    """Self-consistent radial state; the wall lies inside the barrier."""
    r = np.arange(1, int(round(wall / step))) * step
    well = -depth * np.exp(-(r / WELL_RANGE)**2)
    hartree = occupation / np.sqrt(r**2 + 4.0)
    off_diagonal = np.full(r.size - 1, -0.5 / step**2)
    for _ in range(500):
        values, vectors = eigh_tridiagonal(
            1 / step**2 + well + hartree, off_diagonal,
            select="i", select_range=(0, 0))
        weight = vectors[:, 0]**2
        weight /= weight.sum()
        inside = np.cumsum(weight) - weight / 2
        shell = weight / r
        outside = shell.sum() - np.cumsum(shell) + shell / 2
        new = occupation * (inside / r + outside)
        change = np.max(np.abs(new - hartree))
        if change < 1e-9:
            break
        hartree += 0.4 * (new - hartree)
    else:
        raise RuntimeError("radial self-consistency not reached")
    level = values[0]
    energy = occupation * (level - 0.5 * np.sum(weight * hartree))
    return {"level": level, "energy": energy,
            "r2": np.sum(weight * r**2),
            "core": np.sum(weight[r < CORE_RADIUS])}


def periodic(depth, side, spacing=0.75):
    """Minimise the mean-field energy at zero wave vector.

    Mirror symmetry reduces the cell to one octant and a cosine basis.
    """
    m = int(round(side / (2 * spacing)))
    h = side / (2 * m)
    x = (np.arange(m) + 0.5) * h
    line = sum(np.exp(-((x - n * side) / WELL_RANGE)**2)
               for n in range(-2, 3))
    well = -depth * line[:, None, None] * line[None, :, None] * line
    g = 2 * np.pi * np.arange(m) / side
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g**2
    r2 = x[:, None, None]**2 + x[None, :, None]**2 + x**2
    safe_g2 = np.where(g2 > 0, g2, 1.0)
    kernel = np.where(g2 > 0, 4 * np.pi / safe_g2, 0.0)
    scale = 1 / np.sqrt(g2 / 2 + 0.3)

    def state(coefficients):
        norm = np.linalg.norm(coefficients)
        c = coefficients / norm
        u = idctn(c, norm="ortho")
        density = u**2 / (8 * h**3)
        hartree = idctn(kernel * dctn(density, norm="ortho"), norm="ortho")
        hc = g2 / 2 * c + dctn((well + hartree) * u, norm="ortho")
        level = np.sum(c * hc)
        energy = level - 0.5 * np.sum(u**2 * hartree)
        return norm, c, u, density, hartree, hc, level, energy

    def objective(flat):
        norm, c, _, _, _, hc, level, energy = state(
            scale * flat.reshape(g2.shape))
        gradient = 2 * scale * (hc - level * c) / norm
        return energy, gradient.ravel()

    start = dctn(np.exp(-r2 / 6) + 0.003, norm="ortho")
    start /= np.linalg.norm(start)
    answer = minimize(objective, (start / scale).ravel(), jac=True,
                      method="L-BFGS-B",
                      options={"maxiter": 500, "maxfun": 700, "maxcor": 20,
                               "ftol": 1e-15, "gtol": 1e-8})
    _, c, u, density, hartree, hc, level, energy = state(
        scale * answer.x.reshape(g2.shape))
    residual = np.linalg.norm(hc - level * c)
    assert residual < 1e-4, (side, residual)
    # A Coulomb kernel cut at L/2 removes images and background.
    cut = side / 2
    bare = np.where(g2 > 0,
                    4 * np.pi * (1 - np.cos(np.sqrt(g2) * cut)) / safe_g2,
                    2 * np.pi * cut**2)
    own = idctn(bare * dctn(density, norm="ortho"), norm="ortho")
    return {"level": level, "energy": energy,
            "core": np.sum(u[r2 < CORE_RADIUS**2]**2),
            "r2": np.sum(u**2 * r2),
            "image": np.sum(u**2 * (hartree - own)),
            "corner": hartree[-1, -1, -1]}


# Lattice constants, their independence of the splitting, and the series.
alpha = -lattice_potential([0, 0, 0], 2.0)
corner = lattice_potential([0.5, 0.5, 0.5], 2.0)
assert abs(alpha + lattice_potential([0, 0, 0], 2.6)) < 1e-9
assert abs(corner - lattice_potential([0.5, 0.5, 0.5], 2.6)) < 1e-9
near = np.array([0.06, 0.08, 0.0])
radius = np.linalg.norm(near)
series = 1 / radius - alpha + 2 * np.pi * radius**2 / 3
assert abs(lattice_potential(near, 2.0) - series) < 1e-3
floor_gap = alpha + corner

# Neutral sphere of the same volume: average removed by quadrature.
sphere = (3 / (4 * np.pi))**(1 / 3)
average = quad(lambda r: 4 * np.pi * r**2 *
               (1 / r - 1.5 / sphere + r**2 / (2 * sphere**3)), 0, sphere)[0]
sphere_alpha = 1.5 / sphere + average
assert abs(sphere_alpha - 9 / (5 * sphere)) < 1e-9
assert abs(sphere_alpha / alpha - 1) < 0.03

# Isolated anion and its loss of charge.
depth = brentq(lambda d: isolated(d)["level"] - TARGET_LEVEL, 0.8, 3.0,
               xtol=1e-8)
iso = isolated(depth)
wider = isolated(depth, wall=14.0)
wall_shift = wider["level"] - iso["level"]
assert abs(wall_shift) < 1e-3
slope = (iso["energy"] - isolated(depth, 0.98)["energy"]) / 0.02
middle_level = isolated(depth, 0.99)["level"]
assert abs(slope - middle_level) < 2e-4
held = brentq(lambda f: isolated(depth, f)["level"], 0.3, 1.0, xtol=1e-7)
held_energy = isolated(depth, held)["energy"]
assert held < 1 and held_energy < iso["energy"]

# Periodic cells, solved without using the expansion.
sides = [16.0, 20.0, 24.0, 30.0, 40.0, 60.0]
cells = {side: periodic(depth, side) for side in sides}


def expanded_level(side):
    return (iso["level"] - alpha / side
            + 4 * np.pi * iso["r2"] / (3 * side**3))


def expanded_energy(side):
    return (iso["energy"] - alpha / (2 * side)
            + 2 * np.pi * iso["r2"] / (3 * side**3))


for side in [16.0, 20.0, 24.0, 30.0]:
    cell = cells[side]
    assert cell["level"] < 0 < iso["level"]
    assert abs(cell["level"] - expanded_level(side)) < 0.04 * alpha / side
    assert (abs(cell["energy"] - expanded_energy(side))
            < 0.04 * alpha / (2 * side))
for side in [16.0, 20.0, 24.0]:
    assert cells[side]["level"] < cells[side]["corner"]

# Cause: subtracting images and background restores the isolated level.
test = cells[24.0]
image_formula = -alpha / 24 + 4 * np.pi * test["r2"] / (3 * 24**3)
restored = test["level"] - test["image"]
assert abs(test["image"] - image_formula) < 1e-3
assert abs(restored - iso["level"]) < 2e-3
assert abs(test["corner"] - corner / 24) < 2e-3

# Leakage returns as the cell grows.
length_floor = floor_gap / iso["level"]
length_zero = alpha / iso["level"]
length_leak = brentq(lambda s: iso["level"] - floor_gap / s
                     - 1.5 * np.sqrt(4 * np.pi / 3) / s**1.5, 5, 200)
assert cells[30.0]["core"] > 0.95
assert cells[60.0]["core"] < cells[24.0]["core"] - 0.03
assert 30 < length_leak < 60

fine = periodic(depth, 20.0, spacing=0.5)
grid_shift = fine["level"] - cells[20.0]["level"]
assert abs(grid_shift) < 2e-4

print(f"alpha, simple cubic: {alpha:.6f}")
print(f"alpha from neutral sphere: {sphere_alpha:.4f}")
print(f"corner potential times L: {corner:.6f}")
print(f"corner minus site constant: {floor_gap:.6f}")
print(f"well range: {WELL_RANGE:.1f} bohr")
print(f"well depth: {depth:.5f} hartree")
print(f"isolated level: {iso['level']:.5f} hartree")
print(f"isolated level: {iso['level'] * HARTREE_EV:.3f} eV")
print(f"isolated whole-electron energy: {iso['energy']:.5f} hartree")
print(f"isolated mean square radius: {iso['r2']:.3f} bohr^2")
print(f"isolated charge within 10 bohr: {iso['core']:.4f} electron")
print(f"level change, wall 12 to 14 bohr: {wall_shift:.2e} hartree")
print(f"energy slope near full charge: {slope:.5f} hartree")
print(f"level at charge 0.99: {middle_level:.5f} hartree")
print(f"charge held in isolation: {held:.4f} electron")
print(f"energy at that charge: {held_energy:.5f} hartree")
print("Cells: L in bohr; levels and energies in hartree")
print("L | level | expansion | energy | expansion | charge r<10 bohr")
for side in sides:
    cell = cells[side]
    print(f"{side:.0f} | {cell['level']:.5f} | {expanded_level(side):.5f} | "
          f"{cell['energy']:.5f} | {expanded_energy(side):.5f} | "
          f"{cell['core']:.4f}")
print("L | -alpha/L | L^-3 term | corner potential (hartree)")
for side in sides:
    cubic = 4 * np.pi * iso["r2"] / (3 * side**3)
    print(f"{side:.0f} | {-alpha / side:.5f} | {cubic:.5f} | "
          f"{cells[side]['corner']:.5f}")
print(f"level at L=24 bohr: {test['level'] * HARTREE_EV:.3f} eV")
print(f"image+background part, L=24: {test['image']:.5f} hartree")
print(f"same part from expansion: {image_formula:.5f} hartree")
print(f"level without that part: {restored:.5f} hartree")
print(f"L where level meets corner floor: {length_floor:.2f} bohr")
print(f"L where leakage should begin: {length_leak:.2f} bohr")
print(f"L where leading level is zero: {length_zero:.2f} bohr")
print(f"level change on finer grid, L=20: {grid_shift:.2e} hartree")
print("every check passed")
```

It prints:

```
alpha, simple cubic: 2.837297
alpha from neutral sphere: 2.9016
corner potential times L: -0.801936
corner minus site constant: 2.035362
well range: 2.0 bohr
well depth: 1.43330 hartree
isolated level: 0.07000 hartree
isolated level: 1.905 eV
isolated whole-electron energy: -0.15798 hartree
isolated mean square radius: 5.644 bohr^2
isolated charge within 10 bohr: 0.9997 electron
level change, wall 12 to 14 bohr: -7.58e-04 hartree
energy slope near full charge: 0.06617 hartree
level at charge 0.99: 0.06617 hartree
charge held in isolation: 0.8274 electron
energy at that charge: -0.16413 hartree
Cells: L in bohr; levels and energies in hartree
L | level | expansion | energy | expansion | charge r<10 bohr
16 | -0.10153 | -0.10156 | -0.24418 | -0.24376 | 0.9994
20 | -0.06908 | -0.06891 | -0.22759 | -0.22743 | 0.9982
24 | -0.04720 | -0.04651 | -0.21634 | -0.21623 | 0.9974
30 | -0.02537 | -0.02370 | -0.20494 | -0.20483 | 0.9957
40 | -0.01043 | -0.00056 | -0.19352 | -0.19326 | 0.9716
60 | -0.00619 | 0.02282 | -0.18285 | -0.18156 | 0.9190
L | -alpha/L | L^-3 term | corner potential (hartree)
16 | -0.17733 | 0.00577 | -0.04692
20 | -0.14186 | 0.00296 | -0.03842
24 | -0.11822 | 0.00171 | -0.03242
30 | -0.09458 | 0.00088 | -0.02617
40 | -0.07093 | 0.00037 | -0.01885
60 | -0.04729 | 0.00011 | -0.01075
level at L=24 bohr: -1.284 eV
image+background part, L=24: -0.11621 hartree
same part from expansion: -0.11639 hartree
level without that part: 0.06901 hartree
L where level meets corner floor: 29.08 bohr
L where leakage should begin: 36.35 bohr
L where leading level is zero: 40.53 bohr
level change on finer grid, L=20: 4.37e-08 hartree
every check passed
```
